# Remote-Phonon Absorption by a Zero-Energy Silicon Electron Touching HfO2

## Problem

An electron in a silicon inversion layer feels the electric field of lattice vibrations in the neighbouring gate oxide. Consider an idealized case. The electron moves in a sheet of zero thickness lying in silicon at a flat boundary with a HfO$_2$ half-space. Its in-plane mass is $m=0.19$ electron masses and its kinetic energy is zero. One polar mode lowers the oxide permittivity from $\epsilon_0=22$ below the mode to $\epsilon_i=6.58$ above it. The associated interface vibration has energy 17 meV. Silicon has permittivity $\epsilon_s=11.7$, and the temperature is 300 K.

1. Derive the coupling between the electron and the interface vibration.
2. Find the unscreened golden-rule rate at which the electron absorbs a quantum, and evaluate it.
3. Decide whether the inverse of this rate can be read as a lifetime.
4. Estimate how electron depth, an interlayer, screening and other conditions change the rate.

Hartree atomic units are used in the derivation: $\hbar=e=m_e=1$ and the Coulomb potential of a unit charge in vacuum is $1/r$. Energies and angular frequencies then share one symbol.

## Solution

### The interface vibration

Let the oxide fill $z<0$ and silicon fill $z>0$. Model the oxide by one undamped oscillator of transverse frequency $\omega_T$:

$$\epsilon(\Omega)=\epsilon_i+(\epsilon_0-\epsilon_i)\frac{\omega_T^2}{\omega_T^2-\Omega^2}.$$

Retardation is neglected. Away from the boundary the potential obeys Laplace's equation, so a wave with in-plane wavevector $\mathbf q$ has the form

$$\phi=\phi_q e^{i\mathbf q\cdot\mathbf r}e^{-q|z|}.$$

The normal displacement is $D_z=-\epsilon\,\partial_z\phi$. At the boundary it equals $\epsilon_s q\phi_q$ on the silicon side and $-\epsilon(\Omega)q\phi_q$ on the oxide side. A charge sheet of amplitude $\rho_q$ makes $D_z$ jump by $4\pi\rho_q$, hence

$$\phi_q=\frac{4\pi\rho_q}{q[\epsilon(\Omega)+\epsilon_s]}. \tag{1}$$

A free vibration needs no external charge, which requires $\epsilon(\omega)+\epsilon_s=0$. Multiplying this condition by $\omega_T^2-\omega^2$ gives

$$(\epsilon_i+\epsilon_s)(\omega_T^2-\omega^2)+(\epsilon_0-\epsilon_i)\omega_T^2=0,$$

$$\omega^2=\omega_T^2\,\frac{\epsilon_0+\epsilon_s}{\epsilon_i+\epsilon_s}. \tag{2}$$

The given 17 meV is $\omega$, so the transverse energy is 12.52 meV.

### The lattice part of the response

The same algebra at a general frequency gives

$$\epsilon(\Omega)+\epsilon_s=(\epsilon_i+\epsilon_s)\frac{\omega^2-\Omega^2}{\omega_T^2-\Omega^2}.$$

Take the inverse and write $\omega_T^2-\Omega^2=(\omega^2-\Omega^2)-(\omega^2-\omega_T^2)$:

$$\frac1{\epsilon(\Omega)+\epsilon_s}=\frac1{\epsilon_i+\epsilon_s}-\frac{\omega^2-\omega_T^2}{(\epsilon_i+\epsilon_s)(\omega^2-\Omega^2)}.$$

Equation (2) gives $\omega^2-\omega_T^2=\omega^2[1-(\epsilon_i+\epsilon_s)/(\epsilon_0+\epsilon_s)]$. Therefore

$$\frac1{\epsilon(\Omega)+\epsilon_s}=\frac1{\epsilon_i+\epsilon_s}-\frac{\Delta\,\omega^2}{\omega^2-\Omega^2},$$

$$\Delta=\frac1{\epsilon_i+\epsilon_s}-\frac1{\epsilon_0+\epsilon_s}. \tag{3}$$

The first term is the response with the ions frozen. The second is the contribution of the vibration. If the mode does not change the permittivity, $\Delta=0$ and the coupling vanishes.

### The quantum coupling

For boundary area $A$, write the electron's potential energy at $z=0$ as

$$V(\mathbf r)=\sum_{\mathbf q}M_q e^{i\mathbf q\cdot\mathbf r}(a_{\mathbf q}+a^\dagger_{-\mathbf q}).$$

To find $M_q$, apply a weak probe density of electrons at frequency $\Omega$. Let $n_{\mathbf q}$ be its Fourier integral over the area. The Heisenberg equations, with time factor $e^{-i\Omega t}$, are

$$(\Omega-\omega)a_{\mathbf q}=M_qn_{\mathbf q},\qquad (\Omega+\omega)a^\dagger_{-\mathbf q}=-M_qn_{\mathbf q}.$$

Adding the two solutions and multiplying by $M_q$ gives the potential energy returned by the lattice:

$$M_q(a_{\mathbf q}+a^\dagger_{-\mathbf q})=-\frac{2M_q^2\omega}{\omega^2-\Omega^2}\,n_{\mathbf q}.$$

Electrostatics must give the same result. The probe charge is $-n_{\mathbf q}/A$ and an electron's potential energy is $-\phi$, so the two minus signs cancel. Equations (1) and (3) give a lattice part

$$-\frac{4\pi\Delta\,\omega^2}{Aq(\omega^2-\Omega^2)}\,n_{\mathbf q}.$$

Comparison yields

$$M_q^2=\frac{2\pi\omega\Delta}{Aq}. \tag{4}$$

The energy of the vibration gives an independent check. A classical wave with $|a_{\mathbf q}|=1$ has energy $\omega$ and potential amplitude $2M_q\cos(\mathbf q\cdot\mathbf r-\omega t)e^{qz}$ in the oxide. Its mean squared field is $4M_q^2q^2e^{2qz}$. With $\chi_L=(\epsilon_0-\epsilon_i)/4\pi$, the ionic polarization obeys

$$\ddot{\mathbf P}+\omega_T^2\mathbf P=\chi_L\omega_T^2\mathbf E,$$

and its kinetic energy density is $\dot{\mathbf P}^2/(2\chi_L\omega_T^2)$. In a harmonic mode the total energy is twice the mean kinetic energy. Since $\int_{-\infty}^0e^{2qz}dz=1/2q$,

$$\omega=\frac{2AqM_q^2\chi_L\omega_T^2\omega^2}{(\omega^2-\omega_T^2)^2}.$$

The difference $\omega^2-\omega_T^2$ can be written either as $4\pi\chi_L\omega_T^2/(\epsilon_i+\epsilon_s)$ or as $\omega^2\Delta(\epsilon_i+\epsilon_s)$. Their product replaces the squared difference by $4\pi\chi_L\omega_T^2\omega^2\Delta$, and solving for $M_q^2$ returns (4).

### The absorption rate

The electron starts at $\mathbf k=0$ and ends at $\mathbf k'=\mathbf q$. The thermal mean of the squared absorption matrix element is $M_q^2N$, where

$$N=\frac1{e^{\omega/kT}-1}.$$

Assume a parabolic band and empty final states. The potential changes neither spin nor, in this model, valley, so no degeneracy factor appears. The golden rule gives

$$\Gamma=2\pi\sum_{\mathbf q}M_q^2N\,\delta\!\left(\frac{q^2}{2m}-\omega\right).$$

Replace the sum by $(A/2\pi)\int q\,dq$. The factor $q$ from the area element cancels the $1/q$ in (4):

$$\Gamma=2\pi\omega\Delta N\int_0^\infty dq\,\delta\!\left(\frac{q^2}{2m}-\omega\right)=2\pi\omega\Delta N\,\frac m{q_0},$$

with $q_0=\sqrt{2m\omega}$. Substituting $\omega=q_0^2/2m$,

$$\boxed{\Gamma=\pi\Delta Nq_0=\pi\Delta N\sqrt{2m\omega}}. \tag{5}$$

Emission is closed because it would require a final kinetic energy of $-\omega$.

For a soft mode with $\omega\ll kT$, $N\simeq kT/\omega$ and $\Gamma\simeq\pi\Delta kT\sqrt{2m/\omega}$. For $\omega\gg kT$, few quanta are present and the rate falls as $\sqrt\omega\,e^{-\omega/kT}$. Both limits hold $\Delta$ and $m$ fixed. The present mode lies between them.

### Numbers

The permittivities give

$$\Delta=\frac1{18.28}-\frac1{33.7}=0.054705-0.029674=0.025031.$$

At 300 K, $kT=25.85$ meV, so $N=1/(e^{17/25.85}-1)=1.075$. The mode energy is 0.00062474 hartree, and

$$q_0=\sqrt{2(0.19)(0.00062474)}=0.015408\ \text{per bohr},$$

or 0.291 nm$^{-1}$. Thus

$$\Gamma=\pi(0.025031)(1.075)(0.015408)=0.001303,$$

which converts to

$$\Gamma\simeq5.4\times10^{13}\ \mathrm{s^{-1}}.$$

A direct sum over a square momentum grid of spacing $0.005q_0$ tests the integration. With the energy delta function replaced by a Gaussian of standard deviation $0.03\omega$, the sum is 1.00034 times (5). The excess is expected: the integrand varies as $E^{-1/2}$ with final energy $E$, and smoothing raises it by the relative amount $\frac12(0.03)^2\frac34=0.00034$.

The meaning of "17 meV mode" matters. If 17 meV were the transverse energy, (2) would put the interface energy at 23.08 meV and the rate would be $4.05\times10^{13}$ s$^{-1}$, with the permittivities and mass unchanged.

### Is this an inverse lifetime?

Define $\alpha=\Delta q_0/\omega=0.617$. Equation (5) becomes $\Gamma/\omega=\pi\alpha N=2.09$. The nominal broadening $\hbar\Gamma=35.4$ meV is about twice the phonon energy, so a sharply defined final energy is not justified.

The time dependence shows the difficulty. To lowest order, the absorption probability after time $t$ is

$$P(t)=\sum_{\mathbf q}M_q^2N\,\frac{4\sin^2(\delta_qt/2)}{\delta_q^2},\qquad \delta_q=\frac{q^2}{2m}-\omega.$$

With $u=q/q_0$ and $\tau=\omega t$ this is

$$P=\alpha N\int_0^\infty du\,\frac{4\sin^2[(u^2-1)\tau/2]}{(u^2-1)^2}.$$

Between $\tau=100$ and $\tau=200$ its mean slope is 1.0002 times $\Gamma$, which confirms the long-time formula. But $\tau=100$ already corresponds to $\Gamma t=209$, where a lowest-order probability has lost its meaning. At $t=1/\Gamma=18.6$ fs the integral gives $P=0.40$, whereas linear golden-rule growth gives 1. $P/\Gamma t$ reaches 0.9 only near $\tau=2$, where $P\approx3.7$. There is no interval in which the linear law has set in while the probability is still small. Emission is closed only in the long-time limit: at finite time the same integral with $N+1$ in place of $N$ and $u^2+1$ in place of $u^2-1$ also removes weight from the initial state. It gives 0.64 at $t=1/\Gamma$, so the two lowest-order terms together already exceed 1.

The calculated $\Gamma$ is therefore a measure of coupling strength in rate units. For the unscreened touching sheet its inverse is not a reliable lifetime, and a mobility should not be obtained by treating $1/\Gamma$ as a momentum relaxation time.

### Electron depth and an interlayer

The potential falls as $e^{-qz}$ in silicon, so an electron at fixed depth $z$ has its rate multiplied by $e^{-2q_0z}$. A layer with density $b^3z^2e^{-bz}/2$ has mean depth $3/b$. If the electron stays in this subband, the amplitude is averaged before squaring:

$$\left[\int_0^\infty\frac{b^3z^2}{2}e^{-(b+q_0)z}dz\right]^2=\left(\frac b{b+q_0}\right)^6.$$

For a rough mean depth of 1.5 nm, $b=2$ nm$^{-1}$ and the factor is 0.442.

An interlayer of rough thickness 0.7 nm gives a further factor $e^{-2q_0d}=0.665$ if it is assigned silicon's permittivity. In that simplified geometry the two factors multiply to 0.29, leaving about $1.6\times10^{13}$ s$^{-1}$. A real SiO$_2$ interlayer has a different permittivity and its own polar modes, which this estimate omits. Giving the layer a fixed permittivity of 3.9 moves the mode to 18.1 meV and changes 0.665 to 0.51 and 0.29 to 0.22.

### Static screening

Return to the touching sheet and let the other electrons respond statically. If $\chi=dn/d\mu$, where $n$ is the sheet density and $\mu$ the chemical potential, a potential $\phi_q$ induces charge $-\chi\phi_q$. Adding it to the source in (1) gives

$$q[\epsilon(\Omega)+\epsilon_s]\phi_q=4\pi(\rho_q-\chi\phi_q).$$

Moving the induced term to the left replaces $\epsilon_s$ by $\epsilon_s+s$, with $s=4\pi\chi/q$. At fixed $q$ the earlier derivation is unchanged by this replacement, but $\omega$ and $\Delta$ now depend on $q$. The rate becomes

$$\Gamma_{\rm sc}=\frac{2\pi\omega(q)\Delta(q)N(q)}{|q/m-d\omega/dq|},\qquad \frac{q^2}{2m}=\omega(q).$$

For the two equivalent valleys of in-plane mass 0.19 at a Si(100) surface and two spins,

$$n=\frac{2mkT}{\pi}\ln(1+e^{\mu/kT}),\qquad \chi=\frac{2m}{\pi}\frac1{1+e^{-\mu/kT}}.$$

At a rough density of $10^{12}$ cm$^{-2}$, $s=21.3$ at $q_0$. Solving the energy condition gives a mode energy of 14.7 meV, $\Delta=0.0066$ and a rate of $1.7\times10^{13}$ s$^{-1}$, or 0.31 of the unscreened value.

This is an estimate, not a bound. The electron response energy $q_0\sqrt{kT/m}$ is 29.6 meV, less than twice the unscreened mode energy, so a static response is not well justified. The long-wavelength form of $\chi$ is a further approximation; the static response at finite $q$ gives 0.33 in place of 0.31. Placing all electrons in one subband of two valleys at this density and temperature, with a depth near 1.5 nm, corresponds to substrate doping near $10^{18}$ cm$^{-3}$. At $10^{17}$ cm$^{-3}$ a self-consistent Hartree estimate gives a depth of 1.8 nm and about 40% of the electrons in the fourfold valleys. Separately, the final state at 17 meV has occupation 0.125; Pauli blocking alone would multiply the unscreened rate by 0.875.

### Other conditions

The following comparisons return to the unscreened touching sheet.

- **Temperature.** At 358 K the rate is $6.8\times10^{13}$ s$^{-1}$, with the mode energy, mass and permittivities held fixed.
- **Second oxide mode.** A mode near 50 meV that lowers the permittivity from 6.58 to a rough 5.03 adds about $0.29\times10^{13}$ s$^{-1}$ if the two modes are treated as independent. Its coupling is smaller and it holds fewer thermal quanta. Putting both oscillators in one $\epsilon(\Omega)$ raises this to $0.33\times10^{13}$ s$^{-1}$ and lowers the rate of the 17 meV mode to $5.3\times10^{13}$ s$^{-1}$.
- **Anisotropic valleys.** Take principal in-plane masses 0.916 and 0.19. At angle $\theta$, $1/m_\theta=\cos^2\theta/0.916+\sin^2\theta/0.19$. The radial integral is unchanged in form, so $\sqrt m$ in (5) becomes the angular mean of $\sqrt{m_\theta}$. The rate is $7.7\times10^{13}$ s$^{-1}$ for an electron at the bottom of such a valley.
- **Thermal electron.** For initial momentum $\mathbf k\ne0$, integrating over the magnitude of $\mathbf k'$ leaves

$$\Gamma_\pm=m\omega\Delta N_\pm\int_0^{2\pi}\frac{d\theta}{|\mathbf k'-\mathbf k|},$$

where $N_+=N$ for absorption and $N_-=N+1$ for emission. At kinetic energy $kT$, absorption gives $4.2\times10^{13}$ s$^{-1}$ and emission $9.3\times10^{13}$ s$^{-1}$. Emission is now open, and its occupation factor is $2.075/1.075=1.93$ times larger. The zero-energy result does not represent a thermal population.

### Relation to a transistor

The permittivities and mode energy are rough, typical model values for HfO$_2$ on silicon; real films vary with structure and processing. Strict contact between electron and oxide is an idealization. The rough depth and interlayer used above, with silicon's permittivity assigned to the interlayer, reduce the rate to 0.29 of its contact value, while static screening alone reduces it to 0.31. Multiplying these two reductions gives 0.09, only an approximate combined factor, because depth also changes the screening; treating depth, interlayer and static screening together gives 0.11. The zero-energy absorption broadening is then about a quarter of the mode energy, so the failure of the lifetime reading found for the touching sheet is much milder. A metal gate and a finite oxide thickness would alter the modes further and have not been estimated here. The numerical output below lists the values used.

## Computed values

```
Input electron mass: 0.19 electron masses
Input interface-mode energy: 17 meV
Input silicon permittivity: 11.7
Input oxide permittivity below mode: 22
Input oxide permittivity above mode: 6.58
Input temperature: 300 K
Thermal energy kT: 25.85 meV
Mode energy: 0.00062474 hartree
Transverse energy implied: 12.52 meV
1/(eps_si+eps_hi): 0.054705
1/(eps_si+eps_lo): 0.029674
Delta: 0.025031
Bose occupation N: 1.075
Wavenumber q0: 0.015408 per bohr
Wavenumber q0 converted: 0.2912 per nm
Squared coupling times area at q0: 0.006377 hartree^2 bohr^2
MAIN absorption rate: 0.001303 atomic units
MAIN absorption rate converted: 5.39 1e13 per s
Momentum sum / formula: 1.00034
Long-time slope / formula: 1.0002
Rate if 17 meV were the transverse energy: 4.05 1e13 per s
Interface energy in that reading: 23.08 meV
Coupling constant alpha: 0.617
hbar*Gamma: 35.4 meV
hbar*Gamma / mode energy: 2.09
Time 1/Gamma: 18.6 fs
Second-order probability at 1/Gamma: 0.4
Mean electron depth (rough): 1.5 nm
Rate factor from electron depth: 0.442
Interlayer thickness (rough): 0.7 nm
Rate factor from interlayer: 0.665
Sheet density (rough): 1e+12 per cm2
Screening term s at q0: 21.3
Screened mode energy: 14.7 meV
Screened Delta: 0.0066
Statically screened rate: 1.67 1e13 per s
Screened / unscreened rate: 0.31
Electron response energy q0*sqrt(kT/m): 29.6 meV
Occupation of final state: 0.125
Second mode energy (rough): 50 meV
Permittivity above second mode (rough): 5.03
Second-mode absorption rate: 0.294 1e13 per s
Hot operating temperature: 358 K
Absorption rate when hot: 6.81 1e13 per s
Absorption rate at electron energy kT: 4.22 1e13 per s
Emission rate at electron energy kT: 9.33 1e13 per s
Heavy mass of anisotropic valleys: 0.916 electron masses
Zero-energy rate in anisotropic valleys: 7.68 1e13 per s
```
